# Which faces set the measured mobility of a tall fin?: a numerical check

```python
"""Mobility of a three-sided gated fin.
Result under test: measured mobility = I L/(V_D Q) = f_top*mu_top + f_side*mu_side,
where f_top and f_side are shares of mobile charge Q, and for equal sheet
densities f_side = 2H/(2H+W). W: fin width, H: fin height, L: channel length,
V_D: drain bias, I: drain current. Lengths in nm, potentials in V, energies in eV,
mobilities in cm2/Vs. Wafer (001), channel [110], sidewalls (1-10).
Silicon masses, mobilities, barrier and contact resistance are rough typical inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit

WIDTH, HEIGHT, LENGTH, OXIDE = 10.0, 50.0, 1000.0, 2.0
GATE, DRAIN, TEMP = 1.5, 0.02, 300.0
EPS_SI, EPS_OX = 11.7, 3.9
MU_TOP, MU_SIDE = 250.0, 130.0
HOLE_TOP, HOLE_SIDE = 60.0, 140.0
M_LONG, M_TRANS = 0.92, 0.19
CONTACT_OHM, BARRIER, OXIDE_MASS = 2000.0, 3.1, 0.5
NI = 1e10 * 1e-21                                  # carriers per nm^3
VT = sc.k * TEMP / sc.e
CHARGE = sc.e / sc.epsilon_0 * 1e9                 # V nm
HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # eV nm^2


def fin_charge(width, height, gate, h=0.25):
    """Classical 2D Poisson solution; electrons per nm nearest top and sides."""
    nx = round((width / 2 + OXIDE) / h)
    ny = round((height + OXIDE) / h)
    x, y = np.meshgrid((np.arange(nx) + .5) * h, (np.arange(ny) + .5) * h,
                       indexing="ij")
    silicon = (x < width / 2) & (y < height)
    eps = np.where(silicon, EPS_SI, EPS_OX)
    gx = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1])
    gy = 2 * eps[:, 1:] * eps[:, :-1] / (eps[:, 1:] + eps[:, :-1])
    to_gate = np.zeros((nx, ny))
    to_gate[-1, :] += 2 * eps[-1, :]
    to_gate[:, -1] += 2 * eps[:, -1]
    diagonal = to_gate.copy()
    diagonal[1:] += gx
    diagonal[:-1] += gx
    diagonal[:, 1:] += gy
    diagonal[:, :-1] += gy
    idx = np.arange(nx * ny).reshape(nx, ny)
    i = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    j = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    off = coo_matrix((g, (i, j)), shape=(nx * ny, nx * ny))
    matrix = (diags(diagonal.ravel()) - off - off.T).tocsc()
    rhs = to_gate.ravel() * gate
    phi = np.full(nx * ny, 0.7)
    inside = silicon.ravel()
    converged = False
    for _ in range(100):
        density = inside * NI * np.exp(phi / VT)
        residual = matrix @ phi - rhs + CHARGE * h**2 * density
        jacobian = (matrix + diags(CHARGE * h**2 * density / VT)).tocsc()
        step = spsolve(jacobian, -residual, permc_spec="MMD_AT_PLUS_A")
        phi += step
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged
    density = (inside * NI * np.exp(phi / VT)).reshape(nx, ny)
    difference = (height - y) - (width / 2 - x)
    top_weight = np.where(np.abs(difference) < 1e-8, 0.5, difference < 0)
    top = 2 * h**2 * np.sum(density * top_weight)
    return top, 2 * h**2 * np.sum(density) - top


def rotated_inverse_masses(normal, transport, axis):
    n = np.array(normal, float) / np.linalg.norm(normal)
    t = np.array(transport, float) / np.linalg.norm(transport)
    basis = np.array([t, np.cross(n, t), n])
    inverse = np.full(3, 1 / M_TRANS)
    inverse[axis] = 1 / M_LONG
    return basis @ np.diag(inverse) @ basis.T


def face_valleys(normal, transport):
    """For each valley pair: normal mass, density mass, inverse transport mass."""
    result = []
    for axis in range(3):
        r = rotated_inverse_masses(normal, transport, axis)
        plane = r[:2, :2] - np.outer(r[:2, 2], r[:2, 2]) / r[2, 2]
        result.append((1 / r[2, 2], 1 / np.sqrt(np.linalg.det(plane)), plane[0, 0]))
    return np.array(result)


BULK_MASS = 6**(2 / 3) * (M_LONG * M_TRANS**2)**(1 / 3)
NC = 2 * (BULK_MASS * VT / (4 * np.pi * HB))**1.5
BAND_EDGE = VT * np.log(NC / NI)


def quantum_slab(width, valleys, temperature=TEMP, h=0.1):
    """Schroedinger-Poisson slab gated on both faces, with Fermi statistics."""
    vt = sc.k * temperature / sc.e
    n = round(width / h)
    x = (np.arange(n) + .5) * h
    lap = np.diag(np.full(n, 2.)) - np.eye(n, k=1) - np.eye(n, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    matrix = EPS_SI / h**2 * lap
    link = 1 / (OXIDE / EPS_OX + h / 2 / EPS_SI) / h
    rhs = np.zeros(n)
    for end in (0, -1):
        matrix[end, end] += link
        rhs[end] = link * GATE
    kinetic = np.full(n, 2 / h**2)
    kinetic[[0, -1]] = 3 / h**2
    phi = np.full(n, 0.6)
    converged = False
    for _ in range(150):
        energies, shapes, weights, inverse = [], [], [], []
        for normal_mass, density_mass, inverse_mass in valleys:
            e, psi = eigh_tridiagonal(
                HB / normal_mass * kinetic + BAND_EDGE - phi,
                np.full(n - 1, -HB / normal_mass / h**2),
                select="i", select_range=(0, min(40, n) - 1))
            energies.append(e)
            shapes.append(psi**2 / h)
            weights.append(np.full(len(e), 2 * density_mass * vt / (2 * np.pi * HB)))
            inverse.append(np.full(len(e), inverse_mass))
        e, w, inv = map(np.concatenate, (energies, weights, inverse))
        shape = np.hstack(shapes)
        new = phi.copy()
        inner_converged = False
        for _ in range(100):
            arg = (-e[None, :] + (new - phi)[:, None]) / vt
            density = np.sum(shape * w * np.logaddexp(0, arg), axis=1)
            slope = np.sum(shape * w * expit(arg), axis=1) / vt
            step = np.linalg.solve(matrix + np.diag(CHARGE * slope),
                                   rhs - matrix @ new - CHARGE * density)
            new += step
            if np.max(np.abs(step)) < 1e-9:
                inner_converged = True
                break
        assert inner_converged
        change = np.max(np.abs(new - phi))
        phi = new
        if change < 1e-6:
            converged = True
            break
    assert converged
    occupation = w * np.logaddexp(0, -e / vt)
    half = x < width / 2
    return {"sheet": occupation.sum() / 2,
            "inverse": np.sum(occupation * inv) / occupation.sum(),
            "degeneracy": -e.min() / vt,
            "centroid": np.sum(x[half] * density[half]) / density[half].sum(),
            "middle": density[n // 2] / density.max()}


# Charge and current of the example fin
q_top, q_side = fin_charge(WIDTH, HEIGHT, GATE)
q_all = q_top + q_side
f_side = q_side / q_all
f_top = 1 - f_side
perimeter_share = 2 * HEIGHT / (2 * HEIGHT + WIDTH)
assert abs(f_side - perimeter_share) < 0.02       # corners are absent from the rule
mu_mean = f_top * MU_TOP + f_side * MU_SIDE
mu_hole = f_top * HOLE_TOP + f_side * HOLE_SIDE

# Half of the charge is on the sides when height is half the width
half_top, half_side = fin_charge(20., 10., GATE)
half_share = half_side / (half_top + half_side)
assert abs(half_share - 0.5) < 1e-6
square_top, square_side = fin_charge(20., 20., GATE)
square_share = square_side / (square_top + square_side)
assert square_share > 0.5

# Unrolled conducting surface: full network, cross currents allowed
cell, nz = 5.0, 40
n_side, n_top = round(HEIGHT / cell), round(WIDTH / cell)
sigma = np.array([MU_SIDE * q_side / (2 * HEIGHT)] * n_side
                 + [MU_TOP * q_top / WIDTH] * n_top
                 + [MU_SIDE * q_side / (2 * HEIGHT)] * n_side)
ns, dz = len(sigma), LENGTH / nz
net = np.zeros((ns * nz, ns * nz))
source = np.zeros(ns * nz)
for s in range(ns):
    along = sigma[s] * cell / dz
    for z in range(nz):
        a = s * nz + z
        neighbours = []
        if z + 1 < nz:
            neighbours.append((a + 1, along))
        if s + 1 < ns:
            across = 2 * sigma[s] * sigma[s + 1] / (sigma[s] + sigma[s + 1]) * dz / cell
            neighbours.append((a + nz, across))
        for b, g in neighbours:
            net[a, a] += g
            net[b, b] += g
            net[a, b] -= g
            net[b, a] -= g
        if z in (0, nz - 1):
            net[a, a] += 2 * along
        if z == 0:
            source[a] = 2 * along
potential = np.linalg.solve(net, source).reshape(ns, nz)
network_flow = np.sum(2 * sigma * cell / dz * (1 - potential[:, 0]))
mu_network = network_flow * LENGTH / q_all
assert abs(mu_network / mu_mean - 1) < 1e-8
mu_series = 1 / (f_top / MU_TOP + f_side / MU_SIDE)
assert abs(mu_network - mu_series) > 1

# Finite drain bias: integrate local conductance along the channel
nodes, gauss = np.polynomial.legendre.leggauss(2)
flow = 0.0
for node, weight in zip(nodes, gauss):
    local_top, local_side = fin_charge(WIDTH, HEIGHT, GATE - DRAIN * (node + 1) / 2)
    flow += DRAIN * weight / 2 * (MU_TOP * local_top + MU_SIDE * local_side)
mu_finite = flow / (DRAIN * q_all)
assert abs(mu_finite / mu_mean - 1) < 0.02        # small but finite drain bias
current = sc.e * flow * 1e14 / LENGTH

# A wider fin of the same height isolates the top face
wide_top, wide_side = fin_charge(14., HEIGHT, GATE)
mu_slope = ((MU_TOP * wide_top + MU_SIDE * wide_side - mu_mean * q_all)
            / (wide_top + wide_side - q_all))
assert abs(mu_slope / MU_TOP - 1) < 0.05          # residual interior charge
flat_density = q_side / (2 * HEIGHT)
mu_footprint = mu_mean * q_all / (flat_density * WIDTH)
assert mu_footprint > MU_TOP

# Transport mass of a tilted valley from the spectrum of a confined electron
r = rotated_inverse_masses((1, -1, 0), (1, 1, 0), 0)
n_box = 200
h_box = 10.0 / (n_box + 1)
p_squared = (2 * np.eye(n_box) - np.eye(n_box, k=1) - np.eye(n_box, k=-1)) / h_box**2
momentum = -1j * (np.eye(n_box, k=1) - np.eye(n_box, k=-1)) / (2 * h_box)
wave = 0.3
ground = [np.linalg.eigvalsh(HB * (r[2, 2] * p_squared + 2 * r[0, 2] * k * momentum
                                   + r[0, 0] * k**2 * np.eye(n_box)))[0]
          for k in (0.0, wave)]
mass_spectrum = HB * wave**2 / (ground[1] - ground[0])
mass_formula = (M_LONG + M_TRANS) / 2
assert abs(mass_spectrum / mass_formula - 1) < 2e-3
side_valleys = face_valleys((1, -1, 0), (1, 1, 0))
top_valleys = face_valleys((0, 0, 1), (1, 1, 0))
normal_mass = 2 * M_LONG * M_TRANS / (M_LONG + M_TRANS)
assert abs(side_valleys[0, 0] - normal_mass) < 1e-10

# Turning the fin by 45 degrees makes side and top crystallographically alike
turned_side = face_valleys((0, 1, 0), (1, 0, 0))
turned_top = face_valleys((0, 0, 1), (1, 0, 0))
assert np.allclose(sorted(map(tuple, turned_side)), sorted(map(tuple, turned_top)))
assert np.isclose(turned_top[:2, 2].sum(), top_valleys[:2, 2].sum())

# Quantum faces, at room temperature and hot
side = quantum_slab(WIDTH, side_valleys)
top = quantum_slab(30., top_valleys)
hot_side = quantum_slab(WIDTH, side_valleys, 400.)
hot_top = quantum_slab(30., top_valleys, 400.)


def quantum_share(s, t):
    return 2 * HEIGHT * s["sheet"] / (2 * HEIGHT * s["sheet"] + WIDTH * t["sheet"])


f_quantum, f_hot = quantum_share(side, top), quantum_share(hot_side, hot_top)
mass_ratio = side["inverse"] / top["inverse"]
hot_ratio = hot_side["inverse"] / hot_top["inverse"]
assert abs(f_quantum - perimeter_share) < 0.02
assert mass_ratio < 1 and hot_ratio < 1
mu_quantum = (1 - f_quantum) * MU_TOP + f_quantum * MU_SIDE

# Other neglected effects
channel_ohm = DRAIN / current
contact_factor = channel_ohm / (channel_ohm + CONTACT_OHM)
oxide_field = CHARGE * flat_density / EPS_OX
action = quad(lambda x: np.sqrt(OXIDE_MASS * (BARRIER - oxide_field * x) / HB),
              0, OXIDE)[0]
attempt = 0.2 * sc.e / sc.h
leak = sc.e * q_all * LENGTH * attempt * np.exp(-2 * action)
assert leak / current < 0.01
drift = mu_mean * DRAIN / (LENGTH * 1e-7)

print(f"fin width, height: {WIDTH:.0f}, {HEIGHT:.0f} nm")
print(f"oxide thickness, channel length: {OXIDE:.0f}, {LENGTH:.0f} nm")
print(f"gate bias from midgap flat band, drain bias: {GATE:.2f}, {DRAIN:.3f} V")
print(f"temperature: {TEMP:.0f} K")
print(f"input electron mobility top, side: {MU_TOP:.0f}, {MU_SIDE:.0f} cm2/Vs")
print(f"input hole mobility top, side: {HOLE_TOP:.0f}, {HOLE_SIDE:.0f} cm2/Vs")
print(f"line charge top, side, total: {q_top:.3f}, {q_side:.3f}, {q_all:.3f} electrons/nm")
print(f"sidewall sheet density, classical: {flat_density*100:.2f} 1e12/cm2")
print(f"sidewall charge share, Poisson: {f_side:.4f}")
print(f"top charge share, Poisson: {f_top:.4f}")
print(f"sidewall share, perimeter rule: {perimeter_share:.4f}")
print(f"sidewall share, width 20 nm height 10 nm: {half_share:.4f}")
print(f"sidewall share, width 20 nm height 20 nm: {square_share:.4f}")
print(f"electron mobility, weighted mean: {mu_mean:.1f} cm2/Vs")
print(f"electron mobility, resistor network: {mu_network:.1f} cm2/Vs")
print(f"electron mobility, wrong series rule: {mu_series:.1f} cm2/Vs")
print(f"electron mobility, finite drain bias: {mu_finite:.1f} cm2/Vs")
print(f"top-only reading minus weighted mean: {MU_TOP-mu_mean:.1f} cm2/Vs")
print(f"hole mobility, weighted mean: {mu_hole:.1f} cm2/Vs")
print(f"top mobility from widths 10 and 14 nm: {mu_slope:.1f} cm2/Vs")
print(f"footprint mobility: {mu_footprint:.0f} cm2/Vs")
print(f"input silicon masses long, transverse: {M_LONG:.2f}, {M_TRANS:.2f} electron masses")
print(f"tilted valley normal mass: {normal_mass:.3f} electron masses")
print(f"tilted valley transport mass, formula: {mass_formula:.4f} electron masses")
print(f"tilted valley transport mass, spectrum: {mass_spectrum:.4f} electron masses")
print(f"mean inverse transport mass top, side: {top['inverse']:.3f}, {side['inverse']:.3f} 1/electron mass")
print(f"side/top mobility ratio at equal scattering time, parabolic bands: {mass_ratio:.3f}")
print(f"same ratio at 400 K: {hot_ratio:.3f}")
print(f"quantum sheet density top, side: {top['sheet']*100:.2f}, {side['sheet']*100:.2f} 1e12/cm2")
print(f"quantum sidewall share at 300 K, 400 K: {f_quantum:.4f}, {f_hot:.4f}")
print(f"electron mobility with quantum shares: {mu_quantum:.1f} cm2/Vs")
print(f"charge centroid depth top, side: {top['centroid']:.2f}, {side['centroid']:.2f} nm")
print(f"side density at mid-fin / peak: {side['middle']:.4f}")
print(f"Fermi level above lowest subband / kT top, side: {top['degeneracy']:.2f}, {side['degeneracy']:.2f}")
print(f"phonon-type factor (T ratio)^-1.5 at 400 K: {(400/TEMP)**-1.5:.3f}")
print(f"drain current, classical charge: {current*1e6:.3f} uA")
print(f"channel resistance with classical charge, rough contact resistance: {channel_ohm/1000:.1f}, {CONTACT_OHM/1000:.1f} kOhm")
print(f"apparent mobility factor from contacts: {contact_factor:.3f}")
print(f"oxide field on flat sidewall away from corners, classical charge: {oxide_field*10:.2f} MV/cm")
print(f"rough tunnelling barrier, oxide mass: {BARRIER:.1f} eV, {OXIDE_MASS:.1f} electron masses")
print(f"gate leakage / drain current, rough WKB: {leak/current:.1e}")
print(f"mean drift velocity: {drift:.2e} cm/s")
print("success")
```

It prints:

```
fin width, height: 10, 50 nm
oxide thickness, channel length: 2, 1000 nm
gate bias from midgap flat band, drain bias: 1.50, 0.020 V
temperature: 300 K
input electron mobility top, side: 250, 130 cm2/Vs
input hole mobility top, side: 60, 140 cm2/Vs
line charge top, side, total: 1.028, 9.524, 10.552 electrons/nm
sidewall sheet density, classical: 9.52 1e12/cm2
sidewall charge share, Poisson: 0.9026
top charge share, Poisson: 0.0974
sidewall share, perimeter rule: 0.9091
sidewall share, width 20 nm height 10 nm: 0.5000
sidewall share, width 20 nm height 20 nm: 0.6622
electron mobility, weighted mean: 141.7 cm2/Vs
electron mobility, resistor network: 141.7 cm2/Vs
electron mobility, wrong series rule: 136.4 cm2/Vs
electron mobility, finite drain bias: 140.2 cm2/Vs
top-only reading minus weighted mean: 108.3 cm2/Vs
hole mobility, weighted mean: 132.2 cm2/Vs
top mobility from widths 10 and 14 nm: 249.6 cm2/Vs
footprint mobility: 1570 cm2/Vs
input silicon masses long, transverse: 0.92, 0.19 electron masses
tilted valley normal mass: 0.315 electron masses
tilted valley transport mass, formula: 0.5550 electron masses
tilted valley transport mass, spectrum: 0.5549 electron masses
mean inverse transport mass top, side: 4.589, 2.527 1/electron mass
side/top mobility ratio at equal scattering time, parabolic bands: 0.551
same ratio at 400 K: 0.586
quantum sheet density top, side: 7.97, 7.69 1e12/cm2
quantum sidewall share at 300 K, 400 K: 0.9061, 0.9065
electron mobility with quantum shares: 141.3 cm2/Vs
charge centroid depth top, side: 2.49, 2.27 nm
side density at mid-fin / peak: 0.2302
Fermi level above lowest subband / kT top, side: 0.75, -0.52
phonon-type factor (T ratio)^-1.5 at 400 K: 0.650
drain current, classical charge: 0.474 uA
channel resistance with classical charge, rough contact resistance: 42.2, 2.0 kOhm
apparent mobility factor from contacts: 0.955
oxide field on flat sidewall away from corners, classical charge: 4.42 MV/cm
rough tunnelling barrier, oxide mass: 3.1 eV, 0.5 electron masses
gate leakage / drain current, rough WKB: 9.7e-06
mean drift velocity: 2.83e+04 cm/s
success
```
